# Pippard ineffectiveness and electron–phonon relaxation in a disordered metal

**Student.** A dirty film has more collisions, so its electrons should relax faster by phonons. Yet you claim that impurities moving with the lattice slow the relaxation down.

**Lecturer.** For longitudinal phonons, yes. Let me state the claim first. The electrons are free, with mass $m$, Fermi velocity $v$, density $n$, and density of states $\nu$ per volume for both spins, so $n/\nu=mv^2/3$. Impurities scatter elastically and isotropically, with time $\tau$ and mean free path $l=v\tau$. A phonon has wavenumber $q$ and frequency $\omega=sq$, and the mass density is $\rho$. With $x=ql$, define

$$F(x)=\frac{x^2\arctan x}{3(x-\arctan x)},\qquad \Phi(x)=F(x)-1 .$$

The energy of a sound wave decays at the rate

$$\gamma=\frac{nm}{\rho\tau}\,\Phi(x)\ \text{(moving impurities)},\qquad \gamma=\frac{nm}{\rho\tau}\,F(x)\ \text{(static ones)}.$$

Expanding the arctangent gives $\Phi\to 4x^2/15$ for $x\to0$ and $\Phi\to\pi x/6$ for $x\to\infty$.

**Student.** And the electrons?

**Lecturer.** By $1/\tau_{ep}$ I mean the rate at which a small change in the occupation of a state at the Fermi level decays through phonons, all other occupations being thermal. With $q_T=k_BT/(\hbar s)$,

$$\frac1{\tau_{ep}}=\frac{m^2v^3q_T^2}{3\pi^2\hbar\rho s\,l}\,J,\qquad J=\int_0^\infty\!\frac{y\,\Phi(q_Tl\,y)}{\sinh y}\,dy. \tag{1}$$

For static scatterers, $F$ replaces $\Phi$. I will derive this twice, to leading order in $s/v$ at fixed $x$.

## Route 1: a kinetic equation and the work done by the lattice

**Lecturer.** Let the lattice velocity be $U$, along $z$, and let all wave amplitudes vary as $e^{i(qz-\omega t)}$. Write the electron distribution as $f_0+(-\partial f_0/\partial\varepsilon)\psi(\mu)$, where $\mu$ is the cosine of the angle to $z$. Angle brackets around a function of $\mu$ denote the average over directions. Let $p=mv$, and let $K$ be the electric force on an electron.

Collisions make the distribution isotropic in the frame of the impurities. In the laboratory frame that distribution is $\langle\psi\rangle+p\mu U$. Hence

$$(-i\omega+iqv\mu)\psi-Kv\mu=-\frac{\psi-\langle\psi\rangle-p\mu U}{\tau}.$$

**Student.** Since $s\ll v$, drop $\omega$ and solve.

**Lecturer.** Not yet. Local neutrality makes the electron current equal to $nU$, and continuity then gives a density change $nU/s$. So

$$\psi_0\equiv\langle\psi\rangle=\frac{nU}{\nu s}=\frac{pvU}{3s}.$$

This has $s$ in the denominator, and $\omega\tau\psi_0=x\,pU/3$ survives. Put $\psi=\psi_0+\chi$ with $\langle\chi\rangle=0$, and drop $\omega\tau$ where it multiplies $\chi$:

$$(1+ix\mu)\chi=\frac{ix}{3}pU+\mu G,\qquad G=pU+Kl-ix\psi_0. \tag{2}$$

Two averages are needed:

$$a\equiv\Big\langle\frac1{1+ix\mu}\Big\rangle=\frac{\arctan x}{x},\qquad \Big\langle\frac{\mu}{1+ix\mu}\Big\rangle=\frac{1-a}{ix}.$$

The condition $\langle\chi\rangle=0$ becomes $\frac{ix}{3}pU\,a+G\frac{1-a}{ix}=0$, so

$$G=pU\,\frac{x^2a}{3(1-a)}=pU\,F(x).$$

**Student.** That gives $F$. Where does the $-1$ come from?

**Lecturer.** From the motion of the impurities. Solve the definition of $G$ for the force:

$$K=\frac{m}{\tau}\,[F(x)-1]\,U+iq\psi_0 .$$

Averaging (2) gives $\langle\mu\chi\rangle=pU/3$. The momentum which collisions hand to the lattice is proportional to $\langle\mu(\chi-p\mu U)\rangle=pU/3-pU/3=0$. The remaining force on the lattice is the electric one on the ions, $-nK$ per volume.

The term $iq\psi_0$ is a quarter period out of phase with $U$ and does no work on average. The rest takes the power $(nm/\tau)\,\Phi\,\overline{U^2}$ from the wave, where the bar is a time average. The wave has energy density $\rho\overline{U^2}$, kinetic and elastic parts together. Division gives $\gamma=(nm/\rho\tau)\Phi$.

**Student.** Now nail the impurities to the laboratory.

**Lecturer.** Then $p\mu U$ disappears from the collision term and $G=Kl-ix\psi_0$. Equation (2) keeps its form, so $G=pUF$ still holds, and $K=(m/\tau)FU+iq\psi_0$. The wave loses $(nm/\tau)F\,\overline{U^2}$. For $x\to0$ we have $F\to1$: this is the friction of a current $nU$ driven past fixed obstacles.

**Student.** You have the decay of a phonon. I asked about an electron.

**Lecturer.** Count the same events from the other side. Let $W_q$ be the rate at which an electron absorbs a phonon of mode $q$, per phonon present and for an empty final energy, averaged over the states at one energy. I take it to be the same for all energies within a few $k_BT$ of the Fermi level. Emission has the same $W_q$, with $N+1$ in place of $N$. In a volume $\mathcal V$ the phonon number obeys

$$\dot N=-W_q\nu\mathcal V\int d\varepsilon\,\big\{N f(\varepsilon)[1-f(\varepsilon+\hbar\omega)]-(N+1)f(\varepsilon+\hbar\omega)[1-f(\varepsilon)]\big\}.$$

The terms proportional to $N$ combine to $f(\varepsilon)-f(\varepsilon+\hbar\omega)$, whose integral is $\hbar\omega$. Therefore $\gamma=W_q\nu\mathcal V\hbar\omega$.

For an electron state at energy $\varepsilon$, the rates of emptying and filling add up to its relaxation rate:

$$\sum_q W_q\,[\,2N+1+f(\varepsilon+\hbar\omega)-f(\varepsilon-\hbar\omega)\,].$$

At the Fermi level $f(-\hbar\omega)=1-f(\hbar\omega)$, and the bracket is $2[N+f(\hbar\omega)]=2/\sinh(\hbar\omega/k_BT)$ for thermal phonons. Hence

$$\frac1{\tau_{ep}}=\int_0^\infty\frac{q^2dq}{2\pi^2}\,\frac{\gamma(q)}{\nu\hbar sq}\,\frac{2}{\sinh(\hbar sq/k_BT)} .$$

Insert $\gamma$, $n/\nu=mv^2/3$, $1/\tau=v/l$ and $q=q_Ty$. Equation (1) follows.

## Route 2: one electron, followed from collision to collision

**Student.** Everything there hangs on the wave's energy budget. Can you get the electron's rate without it?

**Lecturer.** Yes, with the golden rule. Use coordinates fixed to the lattice, $z=z'+u(z')$, so that the impurities stand still. Then $p_z=p'_z(1-\partial_zu)$ to first order, and the kinetic energy acquires the term $-mv^2\mu^2\,\partial_zu$. The frame's velocity adds a term $-p\mu U$, which is smaller by a factor of order $s/v$, and I drop it.

There is also the screening potential, which does not depend on direction. In these coordinates the ions keep their density, so the electrons must too. Under a slow perturbation $V$ the electron density changes by $-\nu\langle V\rangle$. Thus $\langle V\rangle=0$, and

$$V=-mv^2\,\Lambda(\mu)\,\partial_zu,\qquad \Lambda=\mu^2-\tfrac13 .$$

**Student.** And the impurities enter through the path?

**Lecturer.** Through the path alone, since their positions no longer oscillate. One phonon in mode $q$ has displacement amplitude squared $\hbar/(2\rho\mathcal V\omega)$. The golden rule, written as a time correlation along classical paths with $\omega t$ dropped to leading order in $s/v$, gives

$$W_q=\frac{2}{\hbar^2}\,(mv^2q)^2\,\frac{\hbar}{2\rho\mathcal V\omega}\,\tau\,C,$$

$$C=\frac1\tau\,\mathrm{Re}\int_0^\infty dt\,\big\langle\Lambda(\mu_t)\Lambda(\mu_0)\,e^{-iq(z_t-z_0)}\big\rangle .$$

Sort the paths by their number of collisions. A free flight in direction $\mu$, weighted with $e^{-t/\tau}$, contributes $1/(1+ix\mu)$. Directions before and after a collision are independent, and each complete flight between the first and the last contributes $a$. So

$$C=\Big\langle\frac{\Lambda^2}{1+ix\mu}\Big\rangle+\Big\langle\frac{\Lambda}{1+ix\mu}\Big\rangle^2(1+a+a^2+\dots).$$

The series sums to $1/b$ with $b=1-a$. From

$$\Big\langle\frac{\mu^2}{1+ix\mu}\Big\rangle=\frac b{x^2},\qquad \Big\langle\frac{\mu^4}{1+ix\mu}\Big\rangle=\frac1{3x^2}-\frac b{x^4},$$

the two parts of $C$ are

$$\frac1{3x^2}-\frac b{x^4}-\frac{2b}{3x^2}+\frac{1-b}9$$

and

$$\frac1b\Big(\frac b{x^2}-\frac{1-b}3\Big)^2=\frac b{x^4}-\frac{2(1-b)}{3x^2}+\frac{(1-b)^2}{9b}.$$

**Student.** The $b/x^4$ terms cancel, and so do the terms $2b/(3x^2)$.

**Lecturer.** What is left is

$$C=\frac{1-b}{9b}-\frac1{3x^2}=\frac{F(x)-1}{3x^2}.$$

With $x=qv\tau$ this makes

$$W_q=\frac{m^2v^2}{3\hbar\rho\mathcal V\omega\tau}\,\Phi(x).$$

No wave energy was balanced.

**Student.** You still have to count occupations.

**Lecturer.** A shorter count will do. At the Fermi level $f=\frac12$, so in equilibrium the rates of emptying and filling are equal, and $1/\tau_{ep}$ is twice the emptying rate. Emission needs an empty state at $-\hbar\omega$, with probability $f(\hbar\omega)$. Absorption needs one at $+\hbar\omega$, with probability $1-f(\hbar\omega)$. Their sum is $(N+1)f+N(1-f)=N+f=1/\sinh(\hbar\omega/k_BT)$. Thus

$$\frac1{\tau_{ep}}=2\,\mathcal V\int_0^\infty\frac{q^2dq}{2\pi^2}\,\frac{W_q}{\sinh(\hbar sq/k_BT)},$$

which is (1) again after $q=q_Ty$.

**Student.** Static scatterers should break this.

**Lecturer.** They change the coupling. Now the laboratory frame is the one in which the impurities rest, and $V$ is a potential without direction dependence. It must make the electron density follow the ions: $-\nu V=-n\,\partial_zu$, so $V=\frac13mv^2\partial_zu$. With $\Lambda=-\frac13$ the same collision sum gives

$$C=\frac19\,(a+a^2+\dots)=\frac{a}{9(1-a)}=\frac{F(x)}{3x^2}.$$

This answers your first objection. When the impurities move along, $\langle\Lambda\rangle=0$, and one collision erases the memory of $\Lambda$: $C\to4/45$ for $x\to0$. More collisions shorten the time $\tau C$ over which the lattice acts coherently. When the impurities are static, $\Lambda$ survives collisions, the memory lasts until the electron has diffused across the wave, and $C\to1/(3x^2)$.

## The powers of temperature

**Student.** $\Phi\propto x^2$ and $q\propto T$. Why not simply multiply the clean law by $x^2$?

**Lecturer.** Because $\Phi$ comes with the prefactor $1/l$. The clean law already contains one power of $x$, so the reduction is by one further power. The integrals are

$$\int_0^\infty\!\frac{y\,dy}{\sinh y}=\frac{\pi^2}4,\quad \int_0^\infty\!\frac{y^2dy}{\sinh y}=\frac{7\zeta(3)}2,\quad \int_0^\infty\!\frac{y^3dy}{\sinh y}=\frac{\pi^4}8 .$$

They turn (1) into

$$\frac1{\tau_{ep}}\to\frac{7\zeta(3)}{36\pi}\,\frac{m^2v^3q_T^3}{\hbar\rho s}\propto T^3\qquad(q_Tl\gg1),$$

$$\frac1{\tau_{ep}}\to\frac{\pi^2}{90}\,\frac{m^2v^3q_T^4\,l}{\hbar\rho s}\propto T^4l\qquad(q_Tl\ll1),$$

$$\frac1{\tau_{ep}}\to\frac1{12}\,\frac{m^2v^3q_T^2}{\hbar\rho s\,l}\propto\frac{T^2}l\qquad(q_Tl\ll1,\ \text{static}).$$

The first line holds for static scatterers too, since $F$ and $\Phi$ share the leading term $\pi x/6$. The first two lines cross at $q_Tl=35\zeta(3)/(2\pi^3)$, which is 0.678.

## A niobium film at 10 K

**Student.** Which law does a real film follow?

**Lecturer.** I can answer for a model film in the normal state, with bulk-like sound waves. Its stiffnesses are compiled room-temperature values for Nb (D. N. Blaschke): $C_{11}=$ 246.5 GPa, $C_{12}=$ 134.5 GPa and $C_{44}=$ 28.73 GPa. Averaging the longitudinal stiffness over directions gives $(3C_{11}+2C_{12}+4C_{44})/5=$ 225 GPa. I assume a density of 8.6 g/cm³, free electrons with the bare electron mass, and $v=$ 10⁶ m/s.

Then $s=\sqrt{C/\rho}$, with $C$ the averaged stiffness, is 5110 m/s, and $1/q_T$ is 3.90 nm. For three assumed mean free paths, equation (1) gives:

| $l$ (nm) | $q_Tl$ | $1/\tau_{ep}$, moving (1/s) | $1/\tau_{ep}$, static (1/s) |
|---|---|---|---|
| 1 | 0.256 | 6.96 × 10⁷ | 1.05 × 10⁹ |
| 10 | 2.56 | 1.85 × 10⁸ | 2.83 × 10⁸ |
| 100 | 25.6 | 2.19 × 10⁸ | 2.29 × 10⁸ |

The clean $T^3$ law gives 2.24 × 10⁸ per second. Down the table, the moving column climbs towards it from below and the static column falls towards it from above.

**Student.** So the dirtiest film follows $T^4$?

**Lecturer.** Not fully. Its two limiting laws cross at 26.5 K, above our temperature, but the crossover is gradual. From (1) the local exponent is $2+d\ln J/d\ln(q_Tl)$, and here it equals 3.74, between 3 and 4.

## What each route assumes

**Student.** Then tell me what I must accept for each.

**Lecturer.** Both routes take a spherical Fermi surface, isotropic elastic scattering, local neutrality and $s\ll v$. They also take three-dimensional longitudinal phonons with $\omega=sq$ at all thermal wavenumbers, in equilibrium at $T$.

- **Route 1** assumes that a Boltzmann equation with a relaxation time describes the electrons, and that $\omega\tau\ll1$. To pass from the wave to the electron, it assumes that $W_q$ does not vary over a few $k_BT$ around the Fermi level.
- **Route 2** assumes weak coupling, so that the golden rule applies to single phonons. It assumes classical paths between independent collisions, which requires $\hbar q\ll p$, $\hbar\omega\ll mv^2/2$ and $pl\gg\hbar$, with interference between different paths left out. It takes the screening in the slow limit, $\omega\to0$ at fixed $q$.

**Student.** So the first route asks how much work the lattice does, and the second how long an electron remembers its direction.

**Lecturer.** And both give $\Phi(x)/\tau$. The $-1$ in $\Phi$ is the friction that disappears when the scatterers travel with the ions.